\section*{Hall conductance measured between point contacts without scattering between edge channels}

\section{Problem}

A two-dimensional electron gas in a strong perpendicular magnetic field sits on a quantum Hall plateau. At the Fermi energy its interior has no extended states, and $N_L$ edge channels run along its boundary, all in the same direction. Each spin-resolved channel is counted once. Opposite edges are far apart, and no electron crosses between them.

Four terminals are met in the order $1\to2\to3\to4\to1$ when one follows the electrons along the boundary. Terminal 1 is the reservoir behind a point contact, the injector. Terminal 2 is the reservoir behind a second point contact, the collector. Terminals 3 and 4 are ideal: each absorbs every arriving electron and fills all $N_L$ departing channels up to its own electrochemical potential.

Number the channels $n=1,\dots,N_L$ from the outermost inwards. The injector fully transmits channels $n\le N_i$ and fully reflects the rest; the collector does the same with $N_c$ in place of $N_i$. Both numbers lie between 1 and $N_L$. A current $I$ enters the sample at terminal 1 and leaves at terminal 3. Terminals 2 and 4 are voltage probes and carry no net current. The Hall conductance is defined by
\begin{equation}
G_H=\frac{I}{V_2-V_4}.
\end{equation}

\begin{enumerate}
\item Find $G_H$ when no electron changes channel between injector and collector. Does it depend on $N_L$?
\item Which scattering between channels of the same edge alters the answer, and in which direction?
\item What happens if a contact transmits a channel partially?
\item What is measured when the magnetic field is reversed?
\item Evaluate the voltages for $N_L=3$, $N_i=1$, $N_c=2$ and $I=1$ nA.
\end{enumerate}

The response is taken to be linear, and the temperature low enough that the transmissions are constant over the energies that matter.

\section{First estimate by scaling}

The constants $e$ and $h$ form one conductance scale, $e^2/h$. A voltage $V$ on a single channel therefore drives a current of order $e^2V/h$. With $N_i$ channels open, the injector voltage, measured from that of the grounded drain, is
\begin{equation}
V_1\sim\frac{h}{e^2}\frac{I}{N_i}.
\end{equation}
The reference terminal 4 lies downstream of the drain and should share its voltage, so the Hall voltage is roughly $V_2$. Two limits are easy to estimate.

If $N_c\ll N_i$, suppose that the few channels entering the collector are among those filled by the injector. The collector then floats to about $V_1$, and $G_H\sim N_ie^2/h$.

If $N_c\gg N_i$, suppose that a sizeable part of the injected current enters the collector. Since the collector carries no net current, it must send the same current out again through its $N_c$ channels. This requires $N_c(e^2/h)V_2\sim I$, hence $G_H\sim N_ce^2/h$.

A simple expression with both limits is
\begin{equation}
G_H^{\rm est}=\frac{e^2}{h}\,(N_i+N_c).
\label{eq:est}
\end{equation}
Its form at $N_i\approx N_c$ is a guess, because scaling does not say how the two sets of channels overlap. The bulk number $N_L$ is absent because the two sets of channels were assumed to overlap in both limits, and the injected current to stay in the channels it entered. Had it spread over the whole edge, the voltage would have been of order $hI/(e^2N_L)$ and the conductance of order $N_Le^2/h$.

\section{Exact solution}

\subsection{Current balance}

Let $T_{ab}$ be the total transmission from terminal $b$ to terminal $a$, summed over channels. In a one-dimensional channel the states in $dk$ have density $dk/2\pi$ per unit length and velocity $v=\hbar^{-1}dE/dk$. The particle flow they carry is
\begin{equation}
v\,\frac{dk}{2\pi}=\frac{1}{\hbar}\frac{dE}{dk}\frac{dk}{2\pi}=\frac{dE}{h},
\end{equation}
so the velocity cancels. Raising the electrochemical potential of terminal $b$ by $\mu_b$ above a common reference thus adds a flow $T_{ab}\mu_b/h$ into terminal $a$.

Electrons have charge $-e$, with $e>0$, and voltages are defined by $\mu_a=-eV_a$. Let $I_a$ be the electric current from terminal $a$ into the sample. Departing electrons count positively and arriving ones negatively:
\begin{align}
I_a&=\frac{-e}{h}\sum_{b\ne a}\left(T_{ba}\mu_a-T_{ab}\mu_b\right)\nonumber\\
&=\frac{e^2}{h}\sum_{b\ne a}\left(T_{ba}V_a-T_{ab}V_b\right).
\label{eq:balance}
\end{align}
The two minus signs, from the charge and from $\mu=-eV$, have cancelled. Electrons reflected back into their own terminal contribute nothing.

Conservation of probability makes the total transmission out of a terminal equal to the total into it:
\begin{equation}
\sum_{b\ne a}T_{ba}=\sum_{b\ne a}T_{ab}.
\label{eq:sum}
\end{equation}
Equal voltages therefore give no current, and the reference for the voltages is free. Choose $V_3=0$.

\subsection{Following the channels}

Write $m=\min(N_i,N_c)$ and $M=\max(N_i,N_c)$. As these are the same two numbers in some order,
\begin{equation}
m+M=N_i+N_c,\qquad mM=N_iN_c.
\label{eq:mM}
\end{equation}

All $N_L$ channels arriving at the injector come from terminal 4. The outermost $N_i$ enter terminal 1, so $T_{14}=N_i$. The other $N_L-N_i$ are reflected and continue along the edge. Downstream of the injector, channels $n\le N_i$ are therefore filled by terminal 1, and channels $n>N_i$ by terminal 4.

The collector absorbs channels $n\le N_c$. Of these, $m$ were filled by terminal 1 and the remaining $N_c-m$ by terminal 4:
\begin{equation}
T_{21}=m,\qquad T_{24}=N_c-m.
\end{equation}
The channels that the collector reflects go on to terminal 3. Among them are $N_i-m$ from terminal 1. Those from terminal 4 have $n$ larger than both $N_i$ and $N_c$, and there are $N_L-M$ of them. The collector itself fills $N_c$ channels. Hence
\begin{equation}
T_{31}=N_i-m,\qquad T_{34}=N_L-M,\qquad T_{32}=N_c.
\end{equation}
Finally, terminal 3 fills all channels leading to terminal 4, so $T_{43}=N_L$. All other transmissions between different terminals vanish. As a check, the total into terminal 3 is $N_i-m+N_L-M+N_c=N_L$, by Eq.~(\ref{eq:mM}), which equals the total out of it.

\subsection{Voltages}

The total out of terminal 4 is
\begin{equation}
T_{14}+T_{24}+T_{34}=N_i+(N_c-m)+(N_L-M)=N_L.
\end{equation}
Terminal 4 receives electrons from terminal 3 alone, so its zero current gives
\begin{equation}
0=I_4=\frac{e^2}{h}N_L(V_4-V_3)\quad\Rightarrow\quad V_4=V_3=0.
\end{equation}

The total out of terminal 1 is $T_{21}+T_{31}=N_i$, and its incoming electrons come from terminal 4:
\begin{equation}
I=I_1=\frac{e^2}{h}(N_iV_1-N_iV_4)=\frac{e^2}{h}N_iV_1.
\label{eq:inj}
\end{equation}

The total out of terminal 2 is $T_{32}=N_c$. Its zero current gives
\begin{equation}
0=N_cV_2-T_{21}V_1-T_{24}V_4
\quad\Rightarrow\quad V_2=\frac{T_{21}}{N_c}V_1,
\label{eq:col}
\end{equation}
where $V_4=0$ was used. The collector voltage is the average over the channels it accepts. Dividing Eq.~(\ref{eq:inj}) by Eq.~(\ref{eq:col}),
\begin{equation}
G_H=\frac{I}{V_2}
=\frac{e^2}{h}\frac{N_iV_1}{T_{21}V_1/N_c}
=\frac{e^2}{h}\frac{N_iN_c}{T_{21}}.
\label{eq:general}
\end{equation}
With $T_{21}=m$ and $N_iN_c=mM$, this becomes
\begin{equation}
\boxed{G_H=\frac{e^2}{h}\max(N_i,N_c)}
\label{eq:result}
\end{equation}

The bulk number drops out because the $N_L-M$ innermost channels are reflected by both contacts. They connect terminal 4 to terminal 3, which have equal voltages. If both contacts are fully open, $M=N_L$ and the bulk value returns. One fully open contact is enough for this.

\subsection{Scattering between channels}

Let $P_{nk}$ be the probability that an electron leaving the injector in channel $k$ reaches the collector in channel $n$. Since nothing is reflected on this one-way path, each electron arrives in some channel. Unitarity also makes the total probability into each arriving channel equal to one:
\begin{equation}
\sum_nP_{nk}=1,\qquad \sum_kP_{nk}=1.
\label{eq:double}
\end{equation}
The transmission from injector to collector is now
\begin{equation}
T_{21}=\sum_{n\le N_c}\sum_{k\le N_i}P_{nk}.
\label{eq:T21}
\end{equation}
The collector still accepts $N_c$ channels in total, so $T_{24}=N_c-T_{21}$. The total out of terminal 1 is still $N_i$, and terminal 4 is still fed by terminal 3 alone. Equations~(\ref{eq:inj}) to (\ref{eq:general}) therefore remain valid with the new $T_{21}$.

Extending the sum over $n$ in Eq.~(\ref{eq:T21}) to all channels gives $T_{21}\le N_i$. Extending the sum over $k$ gives $T_{21}\le N_c$. Thus $T_{21}\le m$, and
\begin{equation}
G_H\ge\frac{e^2}{h}\frac{mM}{m}=\frac{e^2}{h}\max(N_i,N_c).
\label{eq:bound}
\end{equation}
Scattering between the contacts can raise the Hall conductance but cannot lower it.

Some scattering has no effect. Suppose that electrons are exchanged only among the outermost $M$ channels. If $N_i\le N_c=M$, every injected electron still arrives in a channel accepted by the collector, so $T_{21}=N_i$. If $N_c\le N_i=M$, every channel accepted by the collector is fed entirely from the $N_i$ injected ones, so $T_{21}=N_c$. In both cases $T_{21}=m$. For Eq.~(\ref{eq:result}) it is thus enough that no electron passes between the outermost $M$ channels and the rest, which is weaker than the condition posed. The exact condition is $T_{21}=m$. For $N_i=1$, $N_c=2$ and $N_L=3$, for instance, exchange between channels 2 and 3 alone is harmless as well, because terminal 4 fills both.

Scattering on the other parts of the edge is harmless too. Between 2 and 3, and between 3 and 4, every channel ends in an ideal terminal. Between 4 and 1 all channels are equally filled, and a unitary exchange leaves them so.

For a simple model of equilibration, let a fraction $p$ of the population in each channel be spread evenly over all $N_L$ channels, while the rest stays in place:
\begin{equation}
P_{nk}=(1-p)\,\delta_{nk}+\frac{p}{N_L}.
\end{equation}
In Eq.~(\ref{eq:T21}) the first term contributes once for each of the $m$ common channels, and the second once for each of the $N_iN_c$ pairs:
\begin{equation}
T_{21}=(1-p)\,m+\frac{p\,N_iN_c}{N_L}.
\end{equation}
Dividing by $N_iN_c=mM$ and using Eq.~(\ref{eq:general}),
\begin{equation}
\frac{e^2}{h}\frac{1}{G_H}=\frac{T_{21}}{N_iN_c}=\frac{1-p}{\max(N_i,N_c)}+\frac{p}{N_L}.
\label{eq:relax}
\end{equation}
Complete equilibration, $p=1$, restores $G_H=N_Le^2/h$. The contacts then still select channels, but all channels carry the same population.

\subsection{Partially transmitted channels}

Suppose that the contacts do not mix channels, and that there is again no scattering between them. Let the injector transmit channel $n$ with probability $t_n$ and the collector with probability $s_n$. An electron from terminal 1 enters terminal 2 through channel $n$ with probability $t_ns_n$. The contact conductances, in units of $e^2/h$, are $\sum_nt_n$ and $\sum_ns_n$. They replace $N_i$ and $N_c$ in the current balance, so
\begin{equation}
G_H=\frac{e^2}{h}\,
\frac{\left(\sum_nt_n\right)\left(\sum_ns_n\right)}{\sum_nt_ns_n}.
\label{eq:partial}
\end{equation}

Let both contacts have $N$ open channels and transmit the next one with probabilities $t$ and $s$. Then
\begin{equation}
G_H=\frac{e^2}{h}\frac{(N+t)(N+s)}{N+ts}.
\end{equation}
Take $t\ge s$, so that the larger contact conductance is $N+t$. The excess over it is
\begin{align}
\frac{(N+t)(N+s)}{N+ts}-(N+t)
&=(N+t)\frac{(N+s)-(N+ts)}{N+ts}\nonumber\\
&=\frac{(N+t)\,s(1-t)}{N+ts},
\end{align}
which is positive for $0<s\le t<1$. The rule of the larger contact therefore fails when both contacts partially transmit the same channel. For $N=1$ and $t=s=0.5$ the result is $1.5\times1.5/1.25=1.8$, compared with 1.5 for either contact.

If one contact has conductance 1.5 and the other has two fully open channels, the common transmission is $1+0.5=1.5$. Equation~(\ref{eq:partial}) gives $1.5\times2/1.5=2$, and the larger contact again fixes the result.

\subsection{Reversed field}

Reversing the field reverses every path, so each $T_{ab}$ is replaced by the former $T_{ba}$. The collector now receives electrons from terminal 3 alone, through $N_c$ channels:
\begin{equation}
0=N_c(V_2-V_3)\quad\Rightarrow\quad V_2=0.
\end{equation}
The injector sends $N_i$ channels to terminal 4. It receives electrons from terminal 2 and, if $N_i>N_c$, also from terminal 3, both at zero voltage. Hence $I=(e^2/h)N_iV_1$, as before. Terminal 4 sends out $N_L$ channels and receives $N_i$ from terminal 1, with the rest from terminals at zero voltage:
\begin{equation}
0=N_LV_4-N_iV_1\quad\Rightarrow\quad
V_4=\frac{N_i}{N_L}V_1=\frac{h}{e^2}\frac{I}{N_L}.
\end{equation}
It follows that
\begin{equation}
G_H=\frac{I}{V_2-V_4}=-\frac{e^2}{h}N_L.
\label{eq:reverse}
\end{equation}
The sign change is that of the Hall voltage. The magnitude is the bulk value because the probe at which the injected electrons now arrive, terminal 4, accepts all channels. Equation~(\ref{eq:result}) therefore belongs to the field direction that carries electrons from injector to collector.

\subsection{Numbers}

Take $N_L=3$, $N_i=1$, $N_c=2$ and $I=1$ nA, with $e^2/h=38.74\ \mu$S. These are model parameters and refer to no particular material. Equation~(\ref{eq:inj}) gives
\begin{equation}
V_1=\frac{1\ {\rm nA}}{1\times38.74\ \mu{\rm S}}=25.81\ \mu{\rm V}.
\end{equation}
The collector accepts one channel filled by the injector and one filled by terminal 4, so $T_{21}=T_{24}=1$ and
\begin{equation}
V_2=\frac{1\times25.81+1\times0}{2}\ \mu{\rm V}=12.91\ \mu{\rm V}.
\end{equation}
With $V_3=V_4=0$ this is the Hall voltage, and $G_H=2e^2/h=77.48\ \mu$S.

Exchanging the openings, $N_i=2$ and $N_c=1$, halves the injector voltage to $12.91\ \mu$V. The collector then accepts a single channel, filled at that voltage, so the Hall voltage remains $12.91\ \mu$V.

With the original openings and the field reversed, the Hall voltage is $-8.60\ \mu$V, corresponding to $-3e^2/h$. With the original field and complete equilibration it is $8.60\ \mu$V, and the conductance is $3e^2/h=116.22\ \mu$S. For $p=0.5$, Eq.~(\ref{eq:relax}) gives $0.5/2+0.5/3=5/12$, hence $G_H=2.4\,e^2/h$.

\section{Comparison of estimate and solution}

The scaling estimate has the right unit, the right limits for very unequal contacts, and no dependence on $N_L$. It misses the way in which one limit passes into the other. From Eqs.~(\ref{eq:est}) and (\ref{eq:result}),
\begin{equation}
\frac{G_H^{\rm est}}{G_H}=\frac{m+M}{M}=1+\frac{m}{M}.
\end{equation}
The estimate is too large by a factor that approaches 1 for very unequal contacts and reaches 2 for equal ones. In the numerical example it gives $3e^2/h$, which is 50\% above the exact $2e^2/h$. That this equals the bulk value is a coincidence of the chosen numbers.

The missing information is the order in which channels are transmitted. Both contacts select from the outside inwards, so the smaller set lies wholly within the larger one. This gives $T_{21}$ its largest possible value, $m$, and replaces the smooth crossover by a sharp maximum.

Whether the current stays in its channels when the contacts are smooth can be examined without presupposing edge channels. The numerical check solves a four-terminal square lattice in a magnetic field, in which smooth potential barriers, uniform across the width of the lead, take the place of the point contacts. For $N_L=3$ and openings $(N_i,N_c)=(1,1)$, $(1,2)$, $(2,1)$, $(2,2)$ and $(3,1)$, it gives $G_H=1.00$, $2.00$, $2.00$, $2.00$ and $3.00$ in units of $e^2/h$. With $N_L=2$ and both openings equal to 1 it again gives 1.00. Reversing the field for the openings $(1,2)$ at $N_L=3$ gives $-3.00$. These values are for a clean sample with smooth barriers. Abrupt barriers are not among the cases computed. If a contact mixes the channels while its conductance stays quantized, Eq.~(\ref{eq:general}) still applies, but $T_{21}$ can fall below $m$ and Eq.~(\ref{eq:result}) need not hold.

Disorder on this lattice shows where scattering matters. For $N_L=3$ and $N_i=N_c=1$, disorder on the opposite edge leaves $G_H=1.00\,e^2/h$. The same disorder between injector and collector reduces $T_{21}$ to 0.201 and raises $G_H$ to $4.965\,e^2/h$ in the one realization computed, in agreement with Eq.~(\ref{eq:general}). This lies above the bulk value of 3. Equation~(\ref{eq:bound}) sets a lower bound, and $N_L$ is not an upper one: by Eq.~(\ref{eq:general}), $G_H$ exceeds $N_Le^2/h$ whenever $T_{21}<N_iN_c/N_L$, which is $1/3$ here. A single disordered sample scatters electrons coherently and need not distribute them evenly over the channels. The return to the bulk value found above was derived for an even distribution; strong scattering alone does not ensure it.

\section*{Values computed for the example and the checks}
\begin{verbatim}
conductance quantum e^2/h = 38.7405 microsiemens
channel-model cases tested = 91
example: N_L = 3, N_i = 1, N_c = 2, I = 1.0 nA
example transmission T_14 = 1
example transmission T_21 = 1
example transmission T_24 = 1
example transmission T_31 = 0
example transmission T_32 = 2
example transmission T_34 = 1
example transmission T_43 = 3
example voltages V1, V2, V3, V4 = 25.813, 12.906, 0.000, 0.000 microvolt
example Hall voltage V2-V4 = 12.906 microvolt
example Hall conductance = 2.000 e^2/h
example Hall conductance = 77.481 microsiemens
swapped openings: V1 = 12.906 microvolt
swapped openings: V2-V4 = 12.906 microvolt
reversed field: V2-V4 = -8.604 microvolt
reversed field: Hall conductance = -3.000 e^2/h
full equilibration: V2-V4 = 8.604 microvolt
full equilibration: Hall conductance = 3.000 e^2/h
full equilibration: Hall conductance = 116.221 microsiemens
half equilibration (p = 0.5): Hall conductance = 2.400 e^2/h
both contacts 1 + 0.5 channels: Hall conductance = 1.800 e^2/h
contacts 1 + 0.5 and 2 channels: Hall conductance = 2.000 e^2/h
lattice: phase per plaquette = 0.25 rad, magnetic length = 2.00 sites
lattice: lead width = 24 sites, device length = 250 sites
lattice: lowest Landau levels = 0.2423, 0.7116, 1.1511, 1.5615 hopping energies
lattice N_L=3 N_i=1 N_c=1: T_21 = 1.0000, G_H = 1.0000 e^2/h
lattice N_L=3 N_i=1 N_c=2: T_21 = 1.0000, G_H = 2.0000 e^2/h
lattice N_L=3 N_i=2 N_c=1: T_21 = 1.0000, G_H = 2.0000 e^2/h
lattice N_L=3 N_i=2 N_c=2: T_21 = 2.0000, G_H = 2.0000 e^2/h
lattice N_L=3 N_i=3 N_c=1: T_21 = 1.0000, G_H = 3.0000 e^2/h
lattice N_L=2 N_i=1 N_c=1: T_21 = 1.0000, G_H = 1.0000 e^2/h
lattice N_L=3 N_i=1 N_c=2, reversed field: G_H = -3.0000 e^2/h
lattice N_L=3 N_i=N_c=1, disorder between contacts: T_21 = 0.2014, G_H = 4.9650 e^2/h
lattice N_L=3 N_i=N_c=1, disorder on opposite edge: G_H = 1.0000 e^2/h
\end{verbatim}
